# Cayley Rotations for Unit Spins: Exact Norm and Phase Error: a program that tests the result

```python
# Result under test: the Cayley step m1 = (I-A)^(-1) (I+A) m0, A v = a x v,
# preserves |m| for every real a. For dm/dt = gamma B x m with constant B and
# a = gamma B h/2, its phase error after N steps is N*(2*atan(theta/2)-theta).
# m: unit moment direction; B: field (T); h: time step (ps); gamma: rad/(ps T);
# omega = gamma*B; theta = omega*h; psi: angle between m and B.
# Cobalt parameters below are rough typical values for a single-domain sphere.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm


def cross_matrix(a):
    return np.array([[0.0, -a[2], a[1]],
                     [a[2], 0.0, -a[0]],
                     [-a[1], a[0], 0.0]])


def closed_step(m, a):
    a2 = np.sum(a * a, axis=-1, keepdims=True)
    along = np.sum(a * m, axis=-1, keepdims=True)
    return ((1 - a2) * m + 2 * np.cross(a, m) + 2 * a * along) / (1 + a2)


# Symbolic proof of orthogonality, orientation and the solver-free update.
ax, ay, az = sp.symbols("ax ay az", real=True)
A = sp.Matrix([[0, -az, ay], [az, 0, -ax], [-ay, ax, 0]])
a_col = sp.Matrix([ax, ay, az])
a_sq = ax**2 + ay**2 + az**2
R = (sp.eye(3) - A).inv(method="ADJ") * (sp.eye(3) + A)
closed_R = ((1 - a_sq) * sp.eye(3) + 2 * A + 2 * a_col * a_col.T) / (1 + a_sq)
assert (R.T * R - sp.eye(3)).applyfunc(sp.factor) == sp.zeros(3)
assert sp.factor(R.det() - 1) == 0
assert (R - closed_R).applyfunc(sp.factor) == sp.zeros(3)

# Many spins, each with a new arbitrary rotation vector at every step.
rng = np.random.default_rng(7)
spin_count, random_steps = 200, 1000
spins = rng.normal(size=(spin_count, 3))
spins /= np.linalg.norm(spins, axis=1)[:, None]
for _ in range(random_steps):
    spins = closed_step(spins, rng.normal(size=(spin_count, 3)))
random_drift = np.max(np.abs(np.linalg.norm(spins, axis=1) - 1))
assert random_drift < 1e-12

# Example inputs.
g_factor = 2.2
field = 1.0                 # T
duration = 100.0            # ps
psi = np.deg2rad(60.0)
main_h = 1.0                # ps
magnetization = 1.4e6       # A/m
anisotropy = 1.0e5          # J/m3
damping = 0.01
diameter = 10e-9            # m
temperature = 300.0         # K
gamma = g_factor * const.value("Bohr magneton") / const.hbar * 1e-12
omega = gamma * field
start = np.array([np.sin(psi), 0.0, np.cos(psi)])


def analytic(t):
    return np.column_stack((np.sin(psi) * np.cos(omega * t),
                            np.sin(psi) * np.sin(omega * t),
                            np.full_like(t, np.cos(psi))))


for check_time in (3.7, 41.0, duration):
    reference = expm(cross_matrix([0, 0, omega]) * check_time) @ start
    assert np.allclose(reference, analytic(np.array([check_time]))[0],
                       atol=1e-12)


def run_cayley(steps, exact_angle=False):
    h = duration / steps
    half = np.tan(omega * h / 2) if exact_angle else omega * h / 2
    generator = cross_matrix([0, 0, half])
    path = np.empty((steps + 1, 3))
    path[0] = start
    for n in range(steps):
        path[n + 1] = np.linalg.solve(np.eye(3) - generator,
                                      (np.eye(3) + generator) @ path[n])
    true = analytic(np.arange(steps + 1) * h)
    sine = true[:, 0] * path[:, 1] - true[:, 1] * path[:, 0]
    cosine = true[:, 0] * path[:, 0] + true[:, 1] * path[:, 1]
    error = np.unwrap(np.arctan2(sine, cosine))[-1]
    drift = np.max(np.abs(np.linalg.norm(path, axis=1) - 1))
    distance = np.linalg.norm(path[-1] - true[-1])
    assert drift < 1e-12
    assert abs(path[-1, 2] - start[2]) < 1e-12
    return error, drift, distance


table = []
for h in (10.0, 2.0, 1.0, 0.5):
    steps = round(duration / h)
    theta = omega * h
    error, drift, distance = run_cayley(steps)
    formula = steps * (2 * np.arctan(theta / 2) - theta)
    leading = -steps * theta**3 / 12
    upper = leading + steps * theta**5 / 80
    assert abs(error - formula) < 1e-10
    assert leading < error < upper
    assert abs(distance - 2*np.sin(psi)*abs(np.sin(formula/2))) < 1e-10
    table.append((h, steps, theta, error, leading, drift, distance))
main = next(row for row in table if row[0] == main_h)
fine = table[-1]
order = np.log(main[3] / fine[3]) / np.log(main[0] / fine[0])
assert abs(order - 2) < 0.02

# Step selection and exact-angle replacement.
phase_limit = 0.001
largest_h = np.sqrt(12 * phase_limit / (omega**3 * duration))
limit_steps = int(np.ceil(duration / largest_h))
limit_error = run_cayley(limit_steps)[0]
assert 0.98 * phase_limit < abs(limit_error) <= phase_limit
cured_error = run_cayley(main[1], exact_angle=True)[0]
assert abs(cured_error) < 1e-11

# Explicit Euler as a contrast.
euler = start.copy()
for _ in range(main[1]):
    euler = euler + main_h * np.cross([0, 0, omega], euler)
euler_norm = np.linalg.norm(euler)
euler_formula = np.sqrt(np.cos(psi)**2
                        + np.sin(psi)**2 * (1 + main[2]**2)**main[1])
assert abs(euler_norm / euler_formula - 1) < 1e-11


# Neglected torques: Gilbert equation with field from the energy density.
def energy_density(m, K):
    return -magnetization * field * m[2] - K * m[2]**2


def gilbert_run(K, alpha):
    def rate(_, m):
        d = 1e-3
        effective = np.array([
            -(energy_density(m + d * e, K) - energy_density(m - d * e, K))
            / (2 * d * magnetization) for e in np.eye(3)])
        return np.linalg.solve(np.eye(3) - alpha * cross_matrix(m),
                               -gamma * np.cross(m, effective))
    result = solve_ivp(rate, (0, duration), start, method="DOP853",
                       t_eval=np.linspace(0, duration, 401),
                       rtol=1e-10, atol=1e-12)
    assert result.success
    azimuth = np.unwrap(np.arctan2(result.y[1], result.y[0]))
    polar = np.arctan2(np.hypot(result.y[0, -1], result.y[1, -1]),
                       result.y[2, -1])
    return azimuth[-1], polar


anis_field = 2 * anisotropy / magnetization
anis_phase = gilbert_run(anisotropy, 0.0)[0] - omega * duration
assert abs(anis_phase - gamma*anis_field*np.cos(psi)*duration) < 1e-6
damped_azimuth, damped_psi = gilbert_run(0.0, damping)
damped_phase = damped_azimuth - omega * duration
decay = np.exp(-damping * omega * duration / (1 + damping**2))
assert abs(damped_psi - 2*np.arctan(np.tan(psi/2) * decay)) < 1e-6
assert abs(damped_azimuth - omega*duration/(1 + damping**2)) < 1e-6

# Equilibrium thermal transverse moment from the Boltzmann distribution.
volume = np.pi * diameter**3 / 6
x = magnetization * volume * field / (const.k * temperature)
split = min(1.0, 10 / x)


def boltzmann_integral(function):
    integrand = lambda u: function(u) * np.exp(-x * u)
    return (quad(integrand, 0, split, epsabs=1e-13)[0]
            + quad(integrand, split, 2, epsabs=1e-13)[0])


mean_square = (boltzmann_integral(lambda u: u * (2 - u))
               / boltzmann_integral(lambda u: 1.0))
langevin = 1 / np.tanh(x) - 1 / x
assert abs(mean_square / (2 * langevin / x) - 1) < 1e-7
thermal_transverse = np.sqrt(mean_square)

print(f"g factor (rough): {g_factor:.1f} (dimensionless)")
print(f"Magnetic field: {field:.1f} T")
print(f"Initial cone angle: {np.rad2deg(psi):.1f} deg")
print(f"Run duration: {duration:.1f} ps")
print(f"gamma: {gamma:.6f} rad/(ps T)")
print(f"Angular frequency: {omega:.6f} rad/ps")
print(f"Precession frequency: {omega/(2*np.pi)*1000:.3f} GHz")
print(f"Precession period: {2*np.pi/omega:.3f} ps")
print(f"Total analytic phase: {omega*duration:.5f} rad")
for h, steps, theta, error, leading, drift, distance in table:
    print(f"h = {h:.1f} ps: steps = {steps}, theta = {theta:.6f} rad")
    print(f"  measured phase error = {error:.7f} rad")
    print(f"  leading-law error = {leading:.7f} rad")
print(f"Main step Cayley angle: {2*np.arctan(main[2]/2):.7f} rad")
print(f"Main phase error: {np.rad2deg(main[3]):.4f} deg")
print(f"Main vector error: {main[6]:.6f} (dimensionless)")
print(f"Main largest norm drift: {main[5]:.2e} (dimensionless)")
print(f"Observed order, 1.0 to 0.5 ps: {order:.4f} (dimensionless)")
print(f"Random test: {spin_count} spins, {random_steps} steps (counts)")
print(f"Random test norm drift: {random_drift:.2e} (dimensionless)")
print(f"Euler final norm at main step: {euler_norm:.5f} (dimensionless)")
print(f"Chosen phase-error limit: {phase_limit:.4f} rad")
print(f"Largest step from bound: {largest_h:.5f} ps")
print(f"Steps used for limit: {limit_steps} (count)")
print(f"Measured error for limit: {limit_error:.7f} rad")
print(f"Exact-angle version error: {cured_error:.2e} rad")
print(f"Magnetization (rough): {magnetization/1e6:.2f} MA/m")
print(f"Anisotropy density (rough): {anisotropy/1e6:.2f} MJ/m3")
print(f"Anisotropy field 2K/Ms: {anis_field:.4f} T")
print(f"Neglected anisotropy phase: {anis_phase:.4f} rad")
print(f"Gilbert damping (rough): {damping:.3f} (dimensionless)")
print(f"Cone angle after damping, no anisotropy: {np.rad2deg(damped_psi):.3f} deg")
print(f"Damping phase, no anisotropy: {damped_phase:.6f} rad")
print(f"Sphere diameter: {diameter*1e9:.1f} nm")
print(f"Temperature: {temperature:.1f} K")
print(f"Magnetic/thermal energy ratio x: {x:.2f} (dimensionless)")
print(f"Thermal rms transverse m: {thermal_transverse:.4f} (dimensionless)")
print("all assertions hold")
```

Output:

```
g factor (rough): 2.2 (dimensionless)
Magnetic field: 1.0 T
Initial cone angle: 60.0 deg
Run duration: 100.0 ps
gamma: 0.193470 rad/(ps T)
Angular frequency: 0.193470 rad/ps
Precession frequency: 30.792 GHz
Precession period: 32.476 ps
Total analytic phase: 19.34702 rad
h = 10.0 ps: steps = 10, theta = 1.934702 rad
  measured phase error = -3.9709345 rad
  leading-law error = -6.0347739 rad
h = 2.0 ps: steps = 50, theta = 0.386940 rad
  measured phase error = -0.2361105 rad
  leading-law error = -0.2413910 rad
h = 1.0 ps: steps = 100, theta = 0.193470 rad
  measured phase error = -0.0600112 rad
  leading-law error = -0.0603477 rad
h = 0.5 ps: steps = 200, theta = 0.096735 rad
  measured phase error = -0.0150658 rad
  leading-law error = -0.0150869 rad
Main step Cayley angle: 0.1928701 rad
Main phase error: -3.4384 deg
Main vector error: 0.051963 (dimensionless)
Main largest norm drift: 3.11e-15 (dimensionless)
Observed order, 1.0 to 0.5 ps: 1.9940 (dimensionless)
Random test: 200 spins, 1000 steps (counts)
Random test norm drift: 9.99e-15 (dimensionless)
Euler final norm at main step: 5.46152 (dimensionless)
Chosen phase-error limit: 0.0010 rad
Largest step from bound: 0.12873 ps
Steps used for limit: 777 (count)
Measured error for limit: -0.0009995 rad
Exact-angle version error: -4.44e-16 rad
Magnetization (rough): 1.40 MA/m
Anisotropy density (rough): 0.10 MJ/m3
Anisotropy field 2K/Ms: 0.1429 T
Neglected anisotropy phase: 1.3819 rad
Gilbert damping (rough): 0.010 (dimensionless)
Cone angle after damping, no anisotropy: 50.890 deg
Damping phase, no anisotropy: -0.001935 rad
Sphere diameter: 10.0 nm
Temperature: 300.0 K
Magnetic/thermal energy ratio x: 176.98 (dimensionless)
Thermal rms transverse m: 0.1060 (dimensionless)
all assertions hold
```
